# Staggered grids for the two-band Kane well without doubled states

Put the conduction envelope of a two-band Kane well on grid nodes and the valence envelope on the midpoints between them. The nonparabolic well then becomes one ordinary symmetric matrix,

$$H=\begin{pmatrix}E_c & -PB^T\\ -PB & E_v\end{pmatrix},\qquad (Bf)_{j+1/2}=\frac{f_{j+1}-f_j}{h}.$$

With $N$ nodes, and with every conduction edge above every valence edge, $H$ has $N$ conduction levels. All are simple, and the $n$-th has $n-1$ sign changes in $f$, so a sawtooth state cannot appear among the low ones. Centred differences with both envelopes on the same sites produce two uncoupled versions of this problem, and each bound level of the well appears as a close pair.

## The equations

At zero in-plane wavevector the model couples a conduction amplitude $f$ to a valence amplitude $v$ through $Pk$, with $k=-i\,d/dz$ and $P$ real and uniform:

$$Ef=E_cf-iPv',\qquad Ev=E_vv-iPf'.$$

Here $E_c(z)$ and $E_v(z)$ are the band edges. Setting $v=ig$ gives $-iP(ig')=Pg'$ in the first equation. Dividing the second by $i$ gives the real pair

$$Ef=E_cf+Pg',\qquad Eg=E_vg-Pf'. \tag{1}$$

The energy occurs linearly. If $g=-Pf'/(E-E_v)$ is eliminated, it moves into the mass:

$$Ef=E_cf-\frac{d}{dz}\left[\frac{P^2}{E-E_v}\frac{df}{dz}\right],\qquad \frac{\hbar^2}{2m(E)}=\frac{P^2}{E-E_v}. \tag{2}$$

At the conduction edge $E-E_v$ is the gap $E_g$, so $P^2=\hbar^2E_g/(2m^*)$. Keeping the pair (1) avoids a search for self-consistent energies. Both $f$ and $g$ are continuous at an interface, since a jump in either would put a delta function in (1).

## Two nodes by hand

Take a uniform layer with $E_c=0$ and $E_v=-G$, and let $f$ vanish at two walls a distance $3h$ apart. The unknowns are $f_1,f_2$ on the inner nodes and $g_{1/2},g_{3/2},g_{5/2}$ on the midpoints. Each equation in (1) is written where its own unknown lives:

$$Ef_1=\frac Ph(g_{3/2}-g_{1/2}),\qquad Ef_2=\frac Ph(g_{5/2}-g_{3/2}),$$

$$(E+G)g_{1/2}=-\frac Phf_1,\quad (E+G)g_{3/2}=-\frac Ph(f_2-f_1),\quad (E+G)g_{5/2}=\frac Phf_2.$$

Every derivative joins nearest neighbours. Multiply the first line by $E+G$ and insert the second:

$$E(E+G)f_1=\frac{P^2}{h^2}(2f_1-f_2),\qquad E(E+G)f_2=\frac{P^2}{h^2}(2f_2-f_1).$$

The choice $f_1=f_2$ gives $E(E+G)=P^2/h^2$, and $f_1=-f_2$ gives $E(E+G)=3P^2/h^2$. Each quadratic has one conduction and one valence root, which makes four levels. The fifth has $f=0$, equal $g$ on all midpoints and $E=-G$. It is genuine: constant $g$ with $f=0$ also solves (1) between these walls. The two conduction levels have zero and one sign change.

Now use centred differences on three sites of spacing $a$, with both envelopes on each site and both zero just outside:

$$Ef_j=\frac{P}{2a}(g_{j+1}-g_{j-1}),\qquad (E+G)g_j=-\frac{P}{2a}(f_{j+1}-f_{j-1}).$$

The amplitude $f_2$ meets only $g_1$ and $g_3$, while $f_1$ and $f_3$ meet only $g_2$. In the first group $(E+G)g_1=-Pf_2/2a$ and $(E+G)g_3=Pf_2/2a$, so

$$E(E+G)f_2=\frac{P}{2a}\left(\frac{P}{2a}+\frac{P}{2a}\right)f_2=\frac{P^2}{2a^2}f_2 .$$

In the second group $Ef_1=Pg_2/2a$, $Ef_3=-Pg_2/2a$ and $(E+G)g_2=P(f_1-f_3)/2a$. Multiplying the last by $E$ gives $E(E+G)g_2=(P^2/2a^2)g_2$. The same level has appeared twice.

The second group also has a solution $f_1=f_3$, $g_2=0$ at $E=0$. The continuum has no such level: at $E=0$ the first of (1) makes $g$ constant, the second makes $f$ linear, and a linear $f$ that vanishes at both walls is zero, and then so is $g$.

## The same fault in a bulk band

Insert $e^{ikz}$ into the uniform equations. Each scheme replaces $k$ by an effective $K$ with

$$(E-E_c)(E-E_v)=P^2K^2, \tag{3}$$

$$K_{\rm centred}=\frac{\sin ka}{a},\qquad K_{\rm staggered}=\frac2h\sin\frac{kh}{2}.$$

The centred $K$ returns to zero at the zone edge $k=\pi/a$, so a sawtooth wave has the band-edge energy. The staggered $K$ rises up to its own zone edge $k=\pi/h$, and each conduction energy belongs to one value of $|k|$. For small $kh$, $K\simeq k(1-k^2h^2/24)$.

## Why no profile can bring the doubling back

Let $f$ live on $N$ nodes and $g$ on $N+1$ midpoints, with arbitrary edges subject to $\min E_c>\max E_v$. Consider $E>\max E_v$. An eigenvector with $f=0$ would need $(E-E_v)g=0$, hence $g=0$, so $f$ is nonzero. Eliminating $g=-P(E-E_v)^{-1}Bf$ leaves

$$S(E)f=Ef,\qquad S(E)=E_c+P^2B^T(E-E_v)^{-1}B. \tag{4}$$

This is the discrete form of (2). $S$ is tridiagonal, with off-diagonal elements

$$-b_j=-\frac{P^2}{h^2(E-E_{v,j+1/2})}<0 .$$

**Simple levels.** Row $j$ of $S(E)f=\lambda f$ fixes $f_{j+1}$ from $f_j$ and $f_{j-1}$, because $b_j\neq0$. The vector is therefore fixed by $f_1$, and each eigenvalue $\lambda_1<\lambda_2<\dots<\lambda_N$ is simple.

**Counting.** For any $f\ne0$,

$$f^TSf=\sum_jE_{c,j}f_j^2+\sum_j\frac{P^2(Bf)_{j+1/2}^2}{E-E_{v,j+1/2}} .$$

The second sum is positive, since $Bf=0$ with $f$ zero at the walls forces $f=0$, and it falls as $E$ rises. By the min-max principle each $\lambda_n(E)$ falls too and stays at or above $\min E_c$. Just above $\max E_v$ we have $\lambda_n>E$; for large $E$, $\lambda_n$ is bounded and $\lambda_n<E$. The curve crosses the line $\lambda=E$ once, at $E_n\ge\min E_c$. At that energy $\lambda_{n+1}$ is still above the line, so $E_{n+1}>E_n$. This gives $N$ simple levels. The other $N+1$ of the $2N+1$ eigenvalues lie at or below $\max E_v$, and the gap is empty.

**Sign changes.** Deform $S$ continuously into a uniform chain with diagonal 2 and off-diagonals $-1$, keeping all $b_j>0$. The eigenvalues stay simple, so each eigenvector changes continuously. Its number of sign changes could alter only when some $f_j$ passes through zero. The end values cannot vanish, since the recurrence from that end would make the whole vector zero. At an inner zero, row $j$ reads

$$b_jf_{j+1}=-b_{j-1}f_{j-1}.$$

The neighbours are nonzero and of opposite sign, so there is one sign change between them whichever sign $f_j$ takes. The count is conserved. In the uniform chain the $n$-th vector is $\sin[n\pi j/(N+1)]$. As a function of $x=\pi j/(N+1)$ it has $n$ sign intervals of length $\pi/n$. This exceeds the grid step $\pi/(N+1)$, so each interval contains a node, and there are $n-1$ changes.

A sawtooth changes sign at nearly every node and so belongs at the top of the conduction ladder. The theorem does not forbid close pairs of physical origin, such as those of two weakly coupled wells. The rule for sign changes can fail if the condition on the edges does, as in a broken-gap stack or under a potential drop larger than the gap. The levels stay simple even then: with $g$ and $f$ listed in order of position, $H$ is tridiagonal and its off-diagonal elements $\pm P/h$ are never zero.

## What centred differences compute

On an odd number of sites with any profile, the separation seen on three sites persists. Even-site $f$ meets odd-site $g$: this is the staggered problem with $h=2a$. Odd-site $f$ meets even-site $g$: this is the same problem with the roles of $f$ and $g$ exchanged, so that $g$ is the envelope held at zero at the walls. The centred spectrum is the union of the two.

An eigenvector of a nondegenerate level lives in one group, so its $f$ vanishes on every second site. Multiplying such an $f$ by $(-1)^j$ changes at most its overall sign, yet it shifts all wavevectors by $\pi/a$. Half of the weight of $f$ therefore lies beyond $|k|=\pi/2a$. Both members of a pair are half smooth and half sawtooth, and neither can be discarded as the false one by its shape.

## Interfaces and the order of the error

Place each interface on a conduction node and give that node the mean of the two conduction edges. Each valence cell then lies within one material.

Let $g_-$ and $g_+$ be the values half a step to the left and right of the interface node, and continue each layer's lattice wave half a step across it. The left wave obeys $(E-E_c^L)f=P(g^L_+-g_-)/h$ and the right wave $(E-E_c^R)f=P(g_+-g^R_-)/h$. Their average must equal the actual equation, whose right side is $P(g_+-g_-)/h$. Hence

$$g^L_++g_-=g_++g^R_- .$$

For a wave of wavevector $q$ the mean of $g$ at $z\pm h/2$ is $g(z)\cos(qh/2)$. So $f$ and $g\cos(qh/2)$ are continuous, with $\cosh(\kappa h/2)$ in a barrier where the wave decays as $e^{-\kappa z}$.

For an even level of a well of width $L$, centred at $z=0$, take $f=\cos qz$. Then

$$(E-E_v)g=-\frac Ph\left[\cos q(z+\tfrac h2)-\cos q(z-\tfrac h2)\right]=PK\sin qz .$$

In the right barrier the same step gives $(E-E_v)g=PK_bf$ with $K_b=(2/h)\sinh(\kappa h/2)$. Matching yields

$$\frac{K\tan(qL/2)}{E-E_v^{\rm well}}\cos\frac{qh}2=\frac{K_b}{E-E_v^{\rm bar}}\cosh\frac{\kappa h}2. \tag{5}$$

For odd levels $\tan$ becomes $-\cot$. As $h\to0$ this is the continuum condition. At fixed $E$, (3) fixes $K$ and $K_b$, while $q$, $\kappa$, $\cos$ and $\cosh$ depend on $h$ through even powers. The level error is therefore of order $h^2$.

If the interface node takes the barrier edge instead of the mean, its energy is wrong by half the conduction step. First-order perturbation theory multiplies this by the node's probability, which is proportional to $h$, and the error becomes first order.

Let the interfaces of the centred grid fall on even sites, and give both band edges their mean values there. The role-exchanged copy then has $g$ on the interface sites, so the cosine factors multiply $f$, and they divide in (5) instead of multiplying. For bound levels that have decayed before the walls, the two copies differ at order $a^2$. Refining a centred grid brings the members of each such pair closer together without removing either. Levels above the barriers reach the walls, where one copy has $f=0$ and the other $g=0$, so their energies need not approach each other.

## A 5 nm InP channel

Use rough InP values, $E_g=1.35$ eV and $m^*=0.08\,m_0$, for a 5 nm channel between 10 nm barriers. The barriers are a model, with conduction and valence steps of 0.50 and 0.30 eV. Energies are measured from the channel's conduction edge. With $\hbar^2/2m_0=0.0381$ eV nm²,

$$P=\sqrt{0.0381\times1.35/0.08}=0.802\ {\rm eV\,nm}.$$

Solving (5) at $h\to0$ by bracketed root finding gives $E_1=87.11$ meV and, with $-\cot$, $E_2=303.40$ meV. The arithmetic for $E_1$ can be followed. The wavevector is $k=\sqrt{0.0871\times1.4371}/0.802=0.441$ nm⁻¹, so $\tan(kL/2)=1.98$ and the left side is $0.441\times1.98/1.437=0.608$. In the barrier $\kappa=\sqrt{0.4129\times1.7371}/0.802=1.056$ nm⁻¹, and the right side is $1.056/1.737=0.608$.

Diagonalising the staggered matrix at $h=0.1$ nm, with 249 nodes and size 499, gives two bound levels, 87.17 and 303.41 meV. The centred matrix at $a=0.1$ nm gives four: 86.80 and 87.35 meV, then 302.42 and 303.46 meV. The interfaces fall on even sites, so the copy with $f$ on even sites has its cosine on $g$. That factor lowers the left side of (5) and raises the right, which demands a higher energy; this copy is the upper member of each pair. In a discrete Fourier transform, half of the weight of $f$ in the lowest centred state lies beyond $\pi/2a$. For the staggered ground state the share is $2\times10^{-7}$.

Halving $h$ from 0.125 to 0.0625 nm reduces the staggered error, relative to the continuum level, from 0.094 to 0.023 meV for $E_1$ and from 0.026 to 0.007 meV for $E_2$. With the barrier edge on the interface nodes the $E_1$ error is 3.36 and then 1.69 meV. Halving $a$ over the same values reduces the centred splitting of $E_1$ from 0.861 to 0.217 meV. These are the second, first and second orders derived above.

The masses follow from (2): $m(E_1)=0.08\times1.437/1.35=0.085\,m_0$ and $m(E_2)=0.098\,m_0$. Freezing the mass in each layer at its own conduction-edge value gives 84.5 and 331.4 meV. The first level is lower than the Kane one and the second higher, because two effects compete. The true mass in the well is heavier than its edge value, which lowers a level. The true mass in the barrier, below the barrier edge, is lighter than its edge value, which increases the right side of (5) and raises a level. For these parameters the barrier effect prevails in $E_1$ and the well effect in $E_2$.

## The model beside a real channel

Of the effects estimated in this section, charge shifts $E_1$ most. Put $2\times10^{12}$ cm⁻² electrons in the first subband, with the compensating charge shared equally outside the two barriers and a permittivity of 12.5. One evaluation of the potential from $f^2+g^2$, without iteration, raises the channel centre by 20 meV above its edges. With this potential added to both band edges, $E_1$ rises by 14 meV relative to the band edge at the interface, and $E_2-E_1$ shrinks by 7 meV. Taking $m(E_1)$ as a rough in-plane mass puts the Fermi level 53 meV above the bottom of that subband, about twice $kT$ at 300 K. The in-plane mass of a Kane subband is somewhat heavier than $m(E_1)$ and grows with energy, so this value is too high: the two-band in-plane dispersion gives 47 meV, or $1.8\,kT$. The gas is still degenerate. At this fixed sheet density, iterating the potential to self-consistency changes the charge shifts above by less than 0.3 meV; in a device the density itself depends on the applied voltage and must be solved together with the potential.

Adding the split-off band (0.11 eV, rough) and the free-electron term, with the edge mass held at $0.08\,m_0$, raises $E_1$ by 0.8 and $E_2$ by 4.7 meV. That fit needs a Kane energy of 15.9 eV, below the roughly 20.7 eV usually quoted for InP. With 20.7 eV and a constant remote-band term that keeps the same edge mass, the levels fall instead, by 1.5 and 8.3 meV, so the sign of this correction depends on the band model. Heating from 300 to 400 K narrows the gap by roughly 35 meV; at fixed $P$ and fixed steps the levels rise by 1.3 and 3.6 meV. These shifts exceed the grid error at $h=0.1$ nm, so a finer grid would not make the model more faithful to InP.

Tunnelling through these barriers is weak: over 10 nm, without the tilt that the charge adds, the factor $e^{-2\kappa d}$ is $7\times10^{-10}$ for $E_1$ and $2\times10^{-7}$ for $E_2$; with the tilt it is about $5\times10^{-9}$ and $6\times10^{-6}$. Thermal escape over the barrier is a separate path, with a Boltzmann factor of about $10^{-6}$ at 300 K, far above the tunnelling factor of $E_1$. For tunnelling between the bands in a uniform field $F$, (3) gives $\kappa=\sqrt{-E(E+E_g)}/P$ in the gap. The integral of the root over the gap is a half-disc of area $\pi E_g^2/8$, so the exponent is

$$\frac{2}{PeF}\,\frac{\pi E_g^2}{8}=\frac{\pi E_g^2}{4PeF}.$$

At 0.5 MV/cm, a rough breakdown field for bulk InP, it is 36 over a path $E_g/eF=27$ nm, longer than the whole stack, and this path is negligible. The exponent falls as $1/F$, to about 9 at 2 MV/cm, so the conclusion does not carry over to the higher local fields of thin layers. The L valley, roughly 0.6 eV above the band edge, lies 0.3 eV above $E_2$ if its own confinement is ignored; hot electrons can reach it, and the model omits it. Heavy holes and in-plane dispersion are also absent, so the valence eigenvalues are not predictions for InP.

## The general procedure

1. Choose $h$ so that every interface is a conduction node. Average $E_c$ over each node's cell and take $E_v$ at the midpoints.
2. Build $B$ with $f=0$ at both ends, assemble $H$ and diagonalise it once.
3. Check that $\min E_c>\max E_v$, then discard the lowest $N+1$ eigenvalues. The rest are the conduction levels in order.
4. Count the sign changes of $f$, which must be $0,1,2,\dots$, and halve $h$ to see the second-order convergence.

The scheme cures the doubling caused by the first derivative. Models with further bands or added $k^2$ terms can have other spurious solutions, which this argument does not cover.
